# Choosing the broadening in surface Green function phonon transmission: a program that tests the result

```python
"""Phonon transmission through one mass defect in a harmonic chain.

Result under test: T = 1 / (1 + eps^2 tan^2(theta/2)), where
  eps   = (defect mass - host mass) / host mass,
  theta = phase advance per site, m omega^2 = 4 K sin^2(theta/2).
The other side is a surface Green function calculation by repeated doubling.
Internal units: host mass m = 1 and spring K = 1, so z = m omega^2 / K
runs from 0 to 4. eta is the broadening of z in the leads.
"""
import numpy as np
from scipy import constants as const

inv = np.linalg.inv


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def surface_green(z, onsite, hop, steps=30):
    """Surface function of a half-infinite stack of equal layers."""
    zz = np.asarray(z)[..., None, None] * np.eye(onsite.shape[-1])
    surf = onsite + 0 * zz
    bulk = onsite + 0 * zz
    fwd = hop + 0 * zz
    back = dagger(hop) + 0 * zz
    for _ in range(steps):
        g = inv(zz - bulk)
        fg, bg = fwd @ g, back @ g
        fb, bf = fg @ back, bg @ fwd
        surf = surf + fb
        bulk = bulk + fb + bf
        fwd, back = fg @ fwd, bg @ back
    return inv(zz - surf)


def core_matrix(z, masses, onsite):
    """Dynamic matrix of the central layer, without broadening."""
    return np.asarray(z)[..., None, None] * np.diag(masses) - onsite


def transmission(z, onsite, hop, cores, eta=1e-7, steps=30):
    """Trace formula for each central layer in the list cores."""
    zc = np.asarray(z) + 1j * eta
    g_right = surface_green(zc, onsite, hop, steps)
    g_left = surface_green(zc, onsite, dagger(hop), steps)
    s_right = hop @ g_right @ dagger(hop)
    s_left = dagger(hop) @ g_left @ hop
    w_right = 1j * (s_right - dagger(s_right))
    w_left = 1j * (s_left - dagger(s_left))
    out = []
    for core in cores:
        g = inv(core - s_left - s_right)
        prod = w_left @ g @ w_right @ dagger(g)
        out.append(np.trace(prod, axis1=-2, axis2=-1).real)
    return out


def closed_transmission(theta, eps):
    return 1 / (1 + eps**2 * np.tan(theta / 2)**2)


ONE = np.array([[2.0]])
HOP = np.array([[-1.0]])


def chain_transmission(z, mass, eta=1e-7):
    return transmission(z, ONE, HOP, [core_matrix(z, [mass], ONE)], eta)[0]


# ---------------- inputs of the example (rough values for copper) ----------
f_max = 7.2e12          # Hz, top longitudinal frequency along [100]
spacing = 0.18e-9       # m, distance of (100) planes
mass_host_u, mass_defect_u = 63.5, 107.9
temperature = 300.0     # K
mass_host = mass_host_u * const.atomic_mass
mass_ratio = mass_defect_u / mass_host_u
eps = mass_ratio - 1
spring = mass_host * (2 * np.pi * f_max)**2 / 4
print(f"host mass {mass_host_u} u, defect mass {mass_defect_u} u")
print(f"top frequency {f_max/1e12:.1f} THz, spacing {spacing*1e9:.2f} nm")
print(f"relative mass change eps = {eps:.4f}")
print(f"spring constant between planes = {spring:.2f} N/m")
print(f"long-wave sound speed = {np.pi*f_max*spacing/1e3:.2f} km/s")

# ---------------- doubling equals a finite chain of 2^k sites --------------
z_test = 1.3 + 0.05j
n_sites = 2**6
finite = (z_test - 2) * np.eye(n_sites) + np.eye(n_sites, k=1) \
    + np.eye(n_sites, k=-1)
diff = abs(inv(finite)[0, 0] - surface_green(z_test, ONE, HOP, 6)[0, 0])
assert diff < 1e-11
print(f"doubling (6 steps) minus 64-site inverse = {diff:.1e} (K=1)")


def exact_surface(z):
    """Decaying root of the quadratic equation, times -1 (K = 1)."""
    roots = np.roots([1, -(2 - z), 1])
    return -roots[np.argmin(abs(roots))]


# truncation error law, then number of steps needed
theta = 1.3
eta = 0.01
kappa = eta / (2 * np.sin(theta))
z_c = 2 - 2 * np.cos(theta) + 1j * eta
err = abs(surface_green(z_c, ONE, HOP, 9)[0, 0] / exact_surface(z_c) - 1)
law = 2 * np.sin(theta) * np.exp(-2**10 * kappa)
assert abs(err / law - 1) < 0.03
print(f"truncation error, 9 steps, eta=0.01 K, theta=1.3: {err:.3e}")
print(f"  same from the exponential law: {law:.3e}")

f_demo = 5e12
theta_demo = 2 * np.arcsin(f_demo / f_max)
eta, goal = 1e-5, 1e-7
z_c = 2 - 2 * np.cos(theta_demo) + 1j * eta
kappa = eta / (2 * np.sin(theta_demo))
predicted = np.log2(np.log(2 * np.sin(theta_demo) / goal) / (2 * kappa))
needed = next(k for k in range(1, 40) if abs(
    surface_green(z_c, ONE, HOP, k)[0, 0] / exact_surface(z_c) - 1) < goal)
assert needed == int(np.ceil(predicted))
print(f"steps for error 1e-7 at 5 THz, eta=1e-5 K: {needed}"
      f" (law: {predicted:.2f})")

# ---------------- Green function against the closed formula ----------------
x = np.linspace(0.02, 0.98, 49)
worst = 0.0
for ratio in (0.3, 0.5, 1.0, mass_ratio, 5.0):
    numeric = chain_transmission(4 * x**2, ratio)
    formula = closed_transmission(2 * np.arcsin(x), ratio - 1)
    worst = max(worst, np.max(abs(numeric - formula)))
assert worst < 1e-5
print(f"largest |T_Green - T_formula|, 5 mass ratios = {worst:.1e}")

# first-order bias caused by the broadening
eta = 1e-4
for theta in (0.5, 2.0, 2.6):
    t0 = closed_transmission(theta, eps)
    c = np.cos(theta)
    kappa = eta / (2 * np.sin(theta))
    bias = chain_transmission(2 - 2 * c, mass_ratio, eta) / t0 - 1
    bias_law = -2 * kappa * (1 - t0 - t0 * eps * c / (1 + c))
    assert abs(bias - bias_law) < 0.01 * kappa
    if theta == 2.0:
        print(f"bias dT/T at theta=2, eta=1e-4 K: {bias:.3e}"
              f" (law {bias_law:.3e})")

# ---------------- wave packet: motion in time, no Green function -----------
sites = np.arange(-600, 601)
root_m = np.sqrt(np.where(sites == 0, mass_ratio, 1.0))
n = len(sites)
stiff = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
w2, modes = np.linalg.eigh(stiff / np.outer(root_m, root_m))
w = np.sqrt(w2)
offsets = np.linspace(-6, 6, 401)
thetas = 1.6 + 0.025 * offsets
amp = np.exp(-offsets**2 / 2)
omegas = 2 * np.sin(thetas / 2)
waves = np.exp(1j * np.outer(sites + 350, thetas))
u0 = (waves @ amp).real
v0 = (waves @ (-1j * omegas * amp)).real
q0, p0 = modes.T @ (root_m * u0), modes.T @ (root_m * v0)
time = 1000.0
u1 = modes @ (q0 * np.cos(w * time) + p0 * np.sin(w * time) / w) / root_m
v1 = modes @ (p0 * np.cos(w * time) - q0 * w * np.sin(w * time)) / root_m
total = 0.5 * np.sum((root_m * v0)**2) + 0.5 * u0 @ stiff @ u0
right = sites > 0
passed = 0.5 * np.sum(v1[right]**2) + 0.5 * np.sum(np.diff(u1[right])**2)
weight = (amp * omegas)**2
expected = np.sum(weight * closed_transmission(thetas, eps)) / weight.sum()
assert abs(passed / total - expected) < 1e-3
print(f"wave packet at theta=1.6: energy passed = {passed/total:.5f}")
print(f"  closed formula averaged over packet = {expected:.5f}")

# ---------------- transmission table of the example ------------------------
print("f (THz), theta (rad), T from Green function, T from formula")
for f_thz in range(1, 8):
    s = f_thz * 1e12 / f_max
    th = 2 * np.arcsin(s)
    print(f"  {f_thz}  {th:.4f}  {chain_transmission(4*s*s, mass_ratio):.5f}"
          f"  {closed_transmission(th, eps):.5f}")
f_half = f_max / np.sqrt(1 + eps**2)
t_half = chain_transmission(4 * (f_half / f_max)**2, mass_ratio)
assert abs(t_half - 0.5) < 1e-5
print(f"half-transmission frequency = {f_half/1e12:.3f} THz")

# ---------------- heat conductance of the longitudinal channel -------------


def thermal_weight(freq, temp):
    y = const.h * freq / (const.k * temp)
    return (y / 2 / np.sinh(y / 2))**2


s_grid = (np.arange(400) + 0.5) / 400
z_grid = 4 * s_grid**2
t_grid = chain_transmission(z_grid, mass_ratio)
b = np.sqrt(1 - eps**2)
classical = 1 / b**2 - eps**2 / b**3 * np.arctanh(b)
assert abs(t_grid.mean() - classical) < 1e-4
print(f"high-temperature conductance ratio = {classical:.4f}"
      f" (Green function {t_grid.mean():.4f})")


def channel_ratio(t_values, temp=temperature):
    wt = thermal_weight(s_grid * f_max, temp)
    return np.sum(wt * t_values) / np.sum(wt)


for temp in (300.0, 400.0):
    perfect = const.k * f_max * thermal_weight(s_grid * f_max, temp).mean()
    r = channel_ratio(t_grid, temp)
    print(f"{temp:.0f} K: perfect channel {perfect*1e9:.5f} nW/K,"
          f" with defect {perfect*r*1e9:.5f} nW/K, ratio {r:.4f}")

# ---------------- neglected: changed springs at the defect plane -----------
cell3 = 2 * np.eye(3) - np.eye(3, k=1) - np.eye(3, k=-1)
hop3 = np.zeros((3, 3))
hop3[2, 0] = -1


def altered_spring(z, kp):
    block = np.array([[1 + kp, -kp, 0], [-kp, 2 * kp, -kp], [0, -kp, 1 + kp]])
    core = core_matrix(z, [1, mass_ratio, 1], block)
    return transmission(z, cell3, hop3, [core])[0]


def matched_waves(theta, kp):
    """Solve for reflected, central and transmitted amplitudes directly."""
    z, e = 2 - 2 * np.cos(theta), np.exp(1j * theta)
    a = z - 1 - kp
    mat = np.array([[a * e + e**2, kp, 0],
                    [kp * e, mass_ratio * z - 2 * kp, kp * e],
                    [0, kp, a * e + e**2]])
    rhs = -np.array([a / e + e**-2, kp / e, 0])
    return abs(np.linalg.solve(mat, rhs)[2])**2


z_demo = 4 * (f_demo / f_max)**2
for kp in (0.8, 1.2):
    t_kp = altered_spring(z_demo, kp)
    assert abs(t_kp - matched_waves(theta_demo, kp)) < 1e-5
    print(f"defect springs x {kp}: T(5 THz) = {t_kp:.4f}, 300 K ratio"
          f" = {channel_ratio(altered_spring(z_grid, kp)):.4f}")

# ---------------- neglected: springs to the second plane -------------------
k2 = 0.05
cell2 = np.array([[2 + 2 * k2, -1], [-1, 2 + 2 * k2]])
hop2 = np.array([[-k2, 0], [-1, -k2]])
clean, dirty = transmission(z_demo, cell2, hop2, [
    core_matrix(z_demo, [1, 1], cell2),
    core_matrix(z_demo, [mass_ratio, 1], cell2)])
assert abs(clean - 1) < 1e-5
print(f"second-plane spring {k2} K: T(5 THz) = {dirty:.4f}")

# ---------------- neglected: oblique and transverse waves (fcc) ------------


def fcc_layers(px, py):
    """Layer matrices for in-plane phases px, py per half cube edge.
    The bond spring is K/2, so longitudinal planes couple with K = 1."""
    shape = np.shape(px) + (3, 3)
    onsite = np.zeros(shape, complex) + 2 * np.eye(3)
    hop = np.zeros(shape, complex)
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            for up in (0, 1):
                if i * i + j * j + up != 2:
                    continue
                v = np.array([i, j, up]) / np.sqrt(2)
                phase = np.exp(1j * (i * px + j * py))
                term = 0.5 * phase[..., None, None] * np.outer(v, v)
                if up:
                    hop -= term
                else:
                    onsite -= term
    return onsite, hop


def fcc_transmission(z, px, py, eta, steps):
    onsite, hop = fcc_layers(np.asarray(px), np.asarray(py))
    cores = [core_matrix(z, [r] * 3, onsite) for r in (1.0, mass_ratio)]
    return transmission(z, onsite, hop, cores, eta, steps)


# normal incidence: one longitudinal and two transverse chains
z0 = 1.1
normal = fcc_transmission(z0, 0.0, 0.0, 1e-7, 30)[1]
th_l, th_t = 2 * np.arcsin(np.sqrt(z0 / 4)), 2 * np.arcsin(np.sqrt(z0 / 2))
assert abs(normal - closed_transmission(th_l, eps)
           - 2 * closed_transmission(th_t, eps)) < 1e-5

# perfect crystal: the trace must equal the number of outgoing waves
counts = []
for px, py in ((0.7, 0.3), (1.1, 0.4)):
    on, hp = fcc_layers(np.asarray(px), np.asarray(py))
    for z0 in (0.6, 1.3, 2.9):
        hi = inv(hp)
        comp = np.block([[np.zeros((3, 3)), np.eye(3)],
                         [-hi @ dagger(hp), hi @ (z0 * np.eye(3) - on)]])
        lam = np.linalg.eigvals(comp)
        count = np.sum(abs(abs(lam) - 1) < 1e-6) / 2
        trace = fcc_transmission(z0, px, py, 1e-7, 30)[0]
        assert abs(trace - count) < 1e-3
        counts.append(int(count))
assert len(set(counts)) > 1
print("outgoing waves counted in fcc test cases:", counts)


def fcc_conductance(nk, nf=60):
    ph = 2 * np.pi * (np.arange(nk) + 0.5) / nk
    p, q = np.meshgrid(ph, ph)
    px, py = ((p + q) / 2).reshape(-1, 1), ((p - q) / 2).reshape(-1, 1)
    s = (np.arange(nf) + 0.5) / nf
    wt = thermal_weight(s * f_max, temperature)
    both = fcc_transmission(4 * s**2, px, py, 1e-4, 20)
    return [const.k * f_max * np.mean(wt * t.mean(axis=0)) for t in both]


coarse, fine = fcc_conductance(6), fcc_conductance(10)
ratio_fcc = fine[1] / fine[0]
assert abs(ratio_fcc - coarse[1] / coarse[0]) < 0.01
area = 2 * spacing**2
print(f"fcc, all angles and polarizations, 300 K: perfect {fine[0]*1e9:.4f}"
      f" nW/K per atom, with defect plane {fine[1]*1e9:.4f}")
print(f"  ratio = {ratio_fcc:.3f} (coarser grid"
      f" {coarse[1]/coarse[0]:.3f})")
print(f"  with defect plane per area = {fine[1]/area/1e9:.3f} GW/(m2 K)")

# ---------------- neglected: thermal stretching and electrons --------------
stretch = np.sqrt(const.k * temperature / spring)
strain = stretch / (np.sqrt(2) * spacing)
gruneisen = 2.0
print(f"rms bond stretch at 300 K (classical) = {stretch*1e9:.5f} nm,"
      f" strain {100*strain:.2f} %")
print(f"  bond stiffness swing, Grueneisen {gruneisen:.0f}:"
      f" {100*6*gruneisen*strain:.0f} %")
channels = (12 * np.pi**2)**(2 / 3) / (8 * np.pi)
electron = 2 * channels * np.pi**2 * const.k**2 * temperature / (3 * const.h)
print(f"free-electron channels per atom and spin = {channels:.3f}")
print(f"ballistic electron conductance = {electron*1e9:.4f} nW/K per atom")
print(f"  electrons / lattice with defect plane = {electron/fine[1]:.2f}")

print("checks complete")
```

Output:

```
host mass 63.5 u, defect mass 107.9 u
top frequency 7.2 THz, spacing 0.18 nm
relative mass change eps = 0.6992
spring constant between planes = 53.95 N/m
long-wave sound speed = 4.07 km/s
doubling (6 steps) minus 64-site inverse = 6.0e-16 (K=1)
truncation error, 9 steps, eta=0.01 K, theta=1.3: 9.431e-03
  same from the exponential law: 9.489e-03
steps for error 1e-7 at 5 THz, eta=1e-5 K: 21 (law: 20.68)
largest |T_Green - T_formula|, 5 mass ratios = 4.9e-06
bias dT/T at theta=2, eta=1e-4 K: -8.474e-05 (law -8.474e-05)
wave packet at theta=1.6: energy passed = 0.65844
  closed formula averaged over packet = 0.65844
f (THz), theta (rad), T from Green function, T from formula
  1  0.2787  0.99048  0.99048
  2  0.5630  0.96073  0.96073
  3  0.8596  0.90686  0.90686
  4  1.1781  0.82084  0.82084
  5  1.5353  0.68710  0.68710
  6  1.9702  0.47368  0.47368
  7  2.6691  0.10599  0.10599
half-transmission frequency = 5.901 THz
high-temperature conductance ratio = 0.7561 (Green function 0.7562)
300 K: perfect channel 0.09588 nW/K, with defect 0.07330 nW/K, ratio 0.7645
400 K: perfect channel 0.09739 nW/K, with defect 0.07410 nW/K, ratio 0.7609
defect springs x 0.8: T(5 THz) = 0.4176, 300 K ratio = 0.6707
defect springs x 1.2: T(5 THz) = 0.7631, 300 K ratio = 0.8504
second-plane spring 0.05 K: T(5 THz) = 0.6655
outgoing waves counted in fcc test cases: [2, 3, 1, 3, 2, 1]
fcc, all angles and polarizations, 300 K: perfect 0.0843 nW/K per atom, with defect plane 0.0369
  ratio = 0.437 (coarser grid 0.443)
  with defect plane per area = 0.569 GW/(m2 K)
rms bond stretch at 300 K (classical) = 0.00876 nm, strain 3.44 %
  bond stiffness swing, Grueneisen 2: 41 %
free-electron channels per atom and spin = 0.960
ballistic electron conductance = 0.5449 nW/K per atom
  electrons / lattice with defect plane = 14.78
checks complete
```
